# Gaussian barrier spread in a Schottky contact and its recovery from currents

## Question

I am stuck on an exercise about a Schottky contact whose barrier height varies over its area. The heights are Gaussian with standard deviation \(\sigma\). I am asked to show that the apparent barrier lies below the mean by \(\sigma^2/(2kT)\), and then to recover the mean and \(\sigma\) from synthetic data.

The data are currents at a fixed forward bias of 0.15 V. The contact has area \(S=0.01\) cm² and Richardson constant \(A^*=112\) A/(cm² K²). It was simulated by adding the currents of 250 000 equal patches with random barriers, then applying 1% random measurement error.

| T (K) | I (A) |
|---|---|
| 200 | 2.6604e-11 |
| 225 | 1.2769e-9 |
| 250 | 3.0115e-8 |
| 275 | 4.2337e-7 |
| 300 | 3.9077e-6 |
| 325 | 2.7222e-5 |
| 350 | 1.4062e-4 |

I tried a Richardson plot. Between 250 and 300 K its slope gives 0.73 eV, and its intercept gives a Richardson constant of about 26 instead of 112. Which barrier is 0.73 eV, why is the constant wrong, and how do I get the mean and \(\sigma\)? How far would the method hold for a real diode?

For checking afterwards: the simulation used a mean of 0.80 eV and \(\sigma=40\) meV.

## Answer

**The average that the current takes**

I write barrier heights \(\phi\) and \(\sigma\) as energies, and \(\beta=1/(kT)\). If \(\sigma\) is quoted in volts, the lowering in volts is \(q\sigma^2/(2kT)\).

Assume that each patch obeys thermionic emission with its own barrier, that all patches see the same bias \(V\), and that neighbours do not disturb one another. The currents then add:

\[
I=SA^*T^2\left(e^{\beta qV}-1\right)\left\langle e^{-\beta\phi}\right\rangle .
\]

The apparent barrier \(\phi_{\rm ap}\) is the single barrier that would give the same current with the same \(A^*\). Hence \(e^{-\beta\phi_{\rm ap}}=\langle e^{-\beta\phi}\rangle\), or

\[
\phi_{\rm ap}=-\frac1\beta\ln\left\langle e^{-\beta\phi}\right\rangle .
\]

Let the mean be \(\phi_m\), with \(\phi_m\) and \(\sigma\) independent of temperature and bias. For many patches the average becomes an integral over the Gaussian:

\[
\left\langle e^{-\beta\phi}\right\rangle=\frac{1}{\sigma\sqrt{2\pi}}\int_{-\infty}^{\infty}
\exp\left[-\beta\phi-\frac{(\phi-\phi_m)^2}{2\sigma^2}\right]d\phi .
\]

Put \(\delta=\phi-\phi_m\). Since \(\delta^2+2\beta\sigma^2\delta=(\delta+\beta\sigma^2)^2-\beta^2\sigma^4\), the exponent is

\[
-\beta\phi_m-\frac{\delta^2+2\beta\sigma^2\delta}{2\sigma^2}
=-\beta\phi_m+\frac{\beta^2\sigma^2}{2}-\frac{(\delta+\beta\sigma^2)^2}{2\sigma^2}.
\]

The last term is a shifted Gaussian, whose integral cancels the normalizing factor. Therefore

\[
\ln\left\langle e^{-\beta\phi}\right\rangle=-\beta\phi_m+\frac{\beta^2\sigma^2}{2},
\qquad
\boxed{\phi_{\rm ap}=\phi_m-\frac{\sigma^2}{2kT}} .
\]

The Gaussian shape matters here. For another distribution with \(\beta\sigma\ll1\), expanding to second order gives \(\langle e^{-\beta\delta}\rangle\approx1+\beta^2\sigma^2/2\), hence the same lowering at leading order. In your data \(\beta\sigma=40/17.235=2.3\) at 200 K, so that expansion cannot be used there.

**Which barrier the Richardson plot measures**

The shifted Gaussian in the exponent is the distribution of barriers weighted by current. Its centre is

\[
\phi_*=\phi_m-\frac{\sigma^2}{kT},
\]

and its width is still \(\sigma\). The current therefore comes mostly from barriers lowered by twice the apparent lowering. At 200 K they centre on 0.707 eV, while \(\phi_{\rm ap}\) is 0.754 eV. The apparent barrier is the higher of the two because low barriers are scarce. The Gaussian density at \(\phi_*\) is smaller than at the mean by \(e^{-\beta^2\sigma^2/2}\), which acts like an extra barrier \(kT\cdot\beta^2\sigma^2/2=\sigma^2/(2kT)\).

At fixed forward bias the voltage factor must be divided out too, so the Richardson plot is \(\ln\{I/[T^2(e^{\beta qV}-1)]\}\) against \(\beta\). (Plotting only \(\ln(I/T^2)\) would lower the slope energy by about \(qV\).) It shows \(L(\beta)=\ln\langle e^{-\beta\phi}\rangle\) plus the constant \(\ln(SA^*)\). Its local slope gives

\[
-\frac{dL}{d\beta}=\phi_m-\beta\sigma^2=\phi_* ,
\]

not \(\phi_{\rm ap}\). The tangent at \(\beta_0\), extended to \(\beta=0\), reaches

\[
L(\beta_0)-\beta_0L'(\beta_0)
=-\beta_0\phi_m+\frac{\beta_0^2\sigma^2}{2}+\beta_0\phi_m-\beta_0^2\sigma^2
=-\frac{\beta_0^2\sigma^2}{2}.
\]

The plot thus returns \(A^*e^{-\beta_0^2\sigma^2/2}\). At 275 K, \(\beta_0\sigma=40/23.698=1.688\), so the factor is \(e^{-1.42}=0.24\) and the constant is \(0.24\times112=27\) A/(cm² K²). The slope is 0.7325 eV. These are your two puzzling numbers, apart from noise and the finite interval you used. The emission constant of each patch has not changed; the plot is curved, and a straight line misreads it.

**Recovering the mean and \(\sigma\)**

First turn each current into an apparent barrier:

\[
y=\ln\frac{SA^*T^2(e^{\beta qV}-1)}{I},\qquad \phi_{\rm ap}=kT\,y .
\]

At 200 K, \(SA^*T^2=0.01\times112\times200^2=4.48\times10^4\) A, and \(e^{150/17.235}-1\approx6.02\times10^3\). The product is \(2.70\times10^8\) A. Dividing by \(2.6604\times10^{-11}\) A gives \(1.01\times10^{19}\), whose logarithm is 43.76. Multiplying by 17.235 meV gives 0.754 eV. The full set is:

| T (K) | from data (eV) | \(\phi_m-\sigma^2/(2kT)\) (eV) |
|---|---|---|
| 200 | 0.7542 | 0.7536 |
| 225 | 0.7593 | 0.7587 |
| 250 | 0.7634 | 0.7629 |
| 275 | 0.7666 | 0.7662 |
| 300 | 0.7697 | 0.7691 |
| 325 | 0.7714 | 0.7714 |
| 350 | 0.7741 | 0.7735 |

Plotted against \(1/(2kT)\), these points should follow a line with intercept \(\phi_m\) and slope \(-\sigma^2\). The end points already give a good estimate. Their abscissae are \(1/(2\times0.017235)=29.01\) and \(1/(2\times0.030161)=16.58\) eV⁻¹, so

\[
\sigma^2\approx\frac{0.77408-0.75424}{29.01-16.58}=1.60\times10^{-3}\ {\rm eV^2},
\]

or \(\sigma\approx40\) meV. The mean is \(0.7741+0.00160\times16.58\approx0.801\) eV.

For a fit to all points, note that a small relative current error \(\epsilon\) changes \(\ln I\) by about \(\epsilon\) at every temperature. For measurement noise of this kind, equal weights therefore belong to \(y\), not to \(\phi_{\rm ap}\). The random choice of patches adds a fluctuation that is larger in the cold, but including it in the weights would reduce the scatter of the fitted \(\sigma^2\) by less than a tenth here. With \(u=\sigma^2/2\), minimize

\[
\sum_i\left(y_i-\phi_m\beta_i+u\beta_i^2\right)^2 .
\]

Let \(S_n=\sum\beta_i^n\) and \(Y_n=\sum\beta_i^ny_i\). Setting the derivatives with respect to \(\phi_m\) and \(u\) to zero gives

\[
S_2\phi_m-S_3u=Y_1,\qquad S_3\phi_m-S_4u=Y_2 .
\]

Eliminating one unknown at a time,

\[
\phi_m=\frac{S_4Y_1-S_3Y_2}{S_2S_4-S_3^2},\qquad
\sigma^2=2u=\frac{2(S_3Y_1-S_2Y_2)}{S_2S_4-S_3^2}.
\]

Because \(y=\beta\phi_{\rm ap}\), this is the straight-line fit of \(\phi_{\rm ap}\) with weights \(\beta^2\). Your data give \(\phi_m=0.7999\) eV and \(\sigma^2=1575\) meV², hence \(\sigma=39.7\) meV.

To find the uncertainty, 200 contacts were simulated in the same way. Their fitted means scatter by 0.7 meV and their \(\sigma^2\) by 37 meV². Since \(d(\sigma^2)=2\sigma\,d\sigma\), the latter is \(37/80\approx0.5\) meV in \(\sigma\). The average over these contacts is 0.8000 eV and 1600 meV², so no bias is visible at this precision.

**If \(A^*\) is not known**

Let the true constant be \(A^*e^c\), where \(A^*\) is the assumed one. The current is multiplied by \(e^c\), so

\[
y=\beta\phi_m-\frac{\beta^2\sigma^2}{2}-c .
\]

Fit \(c\) as a third parameter, again by linear least squares. Now \(\sigma\) comes from the curvature of \(y\) alone. Your data give 0.799 eV, \(\sigma=39.4\) meV and a Richardson constant 0.98 times the true one. The price is precision: over the 200 contacts the mean scatters by 6.5 meV and \(\sigma^2\) by 150 meV², or about 1.9 meV in \(\sigma\).

The third parameter also covers a mean barrier that falls linearly with temperature. If \(\phi_m=\phi_0-\gamma T\), then \(\beta\phi_m=\beta\phi_0-\gamma/k\). The drift looks like a change of Richardson constant by the factor \(e^{\gamma/k}\), and the fitted mean is \(\phi_0\), the linear extrapolation to zero temperature. Current-temperature data cannot separate this factor from a true change of \(A^*\).

**Where the formula stops**

The formula predicts an ever lower barrier on cooling, and even a negative one for \(kT<\sigma^2/(2\phi_m)\). Two things intervene.

First, the distribution has a lower end. If barriers below \(\phi_c\) are absent, both the weighted and the original Gaussian must be cut there. With \(\Phi\) the cumulative normal function, the average is multiplied by

\[
\frac{\Phi[(\phi_*-\phi_c)/\sigma]}{\Phi[(\phi_m-\phi_c)/\sigma]} .
\]

This is close to 1 while \(\phi_*\) lies several \(\sigma\) above \(\phi_c\). Even without such a cut, the emission law used here requires the patches that carry the current to have barriers above the flat-band value under bias. For the silicon parameters given below, \(\phi_*\) is 10.8 \(\sigma\) above that value at 200 K, so this limit is far away.

Second, the number of patches \(N\) is finite. With \(X=e^{-\beta\phi}\), replacing \(\beta\) by \(2\beta\) in the Gaussian result gives \(\langle X^2\rangle=e^{-2\beta\phi_m+2\beta^2\sigma^2}\), while \(\langle X\rangle^2=e^{-2\beta\phi_m+\beta^2\sigma^2}\). For independent patches the relative standard deviation of the total current is therefore

\[
\frac{\Delta I}{I}=\sqrt{\frac{e^{\beta^2\sigma^2}-1}{N}} .
\]

At 300 K this is 0.63%, and the simulated contacts show 0.64%. At 200 K it is 2.95%, against 2.63% seen. There \(\langle X^2\rangle\) is governed by barriers near \(\phi_m-2\beta\sigma^2\), 4.6 \(\sigma\) below the mean. Such patches are rare, so 200 contacts estimate the variance poorly. When the set of 200 was simulated 300 times, about two thirds of the sets gave a spread between 2.6% and 3.2%, and about a quarter gave less than 2.63%. The difference is thus ordinary sampling scatter. In any case, the coldest point carries more patch fluctuation than measurement noise.

In the limit \(T\to0\) at fixed \(N\), the patch with the lowest barrier \(\phi_{\min}\) carries nearly everything. Then \(\langle e^{-\beta\phi}\rangle\to e^{-\beta\phi_{\min}}/N\), and

\[
\phi_{\rm ap}\to\phi_{\min}+kT\ln N .
\]

The apparent barrier tends to \(\phi_{\min}\) instead of falling without bound.

**A real silicon diode**

The numbers are in the rough regime of a high-barrier metal on n-type silicon doped to \(10^{16}\) cm⁻³; the 40 meV spread is a chosen round value. I changed noise-free currents by one effect at a time and fitted them again. The true \(\sigma^2\) is 1600 meV² in every row.

| Effect | \(\sigma^2\), \(A^*\) fixed (meV²) | \(\sigma^2\), \(A^*\) free (meV²) |
|---|---|---|
| Series resistance, 2 Ω | 1611 | 1537 |
| Image-force change | 1704 | 1573 |
| Tunnelling near the top | 1692 | 1693 |
| Recombination | 1603 | 1604 |
| Thermometer 0.5 K low | 1643 | 1637 |
| True \(A^*\) half the assumed | 2278 | 1600 |
| Mean falls by 0.2 meV/K | −671 | 1600 |

The estimates behind the less obvious rows are these. At surface field \(F\), the electron energy near the metal contains \(-qFz-q^2/(16\pi\epsilon z)\). Its maximum is at \(z_m=\sqrt{q/(16\pi\epsilon F)}\), which lowers the barrier by \(2qFz_m\), about 22 meV at 200 K and 21 meV at 350 K. Only the change from the zero-bias value at 300 K, computed for a patch with the mean barrier, enters the table.

The curvature at that maximum has magnitude \(2qF/z_m=m\omega^2\), with a rough tunnelling mass \(m=0.26\,m_e\). For a parabolic top the transmission at energy \(E\) from the maximum is \(1/(1+e^{-2\pi E/\hbar\omega})\). Let \(a=\hbar\omega/(2kT)\) and \(t=e^{-2\pi E/\hbar\omega}\). The thermal average, relative to classical emission, is

\[
\int_{-\infty}^{\infty}\frac{dE}{kT}\frac{e^{-E/kT}}{1+e^{-2\pi E/\hbar\omega}}
=\frac a\pi\int_0^\infty\frac{t^{a/\pi-1}}{1+t}\,dt=\frac{a}{\sin a},\qquad a<\pi .
\]

This raises \(\ln I\) by 0.12 at 200 K and 0.03 at 350 K. The parabola is only a rough copy of the barrier a few \(kT\) below its top: a WKB integral through the full image-force barrier, with the same mass, gives 0.09 and 0.02, and lowers the fitted \(\sigma^2\) in that row by roughly 10 to 20 meV². Recombination was taken as \(qSn_iWe^{qV/2kT}/(2\tau)\), with intrinsic density \(n_i\), depletion width \(W\) and a rough lifetime \(\tau=1\) µs.

The last row matters most. Silicon's gap shrinks by roughly 0.2 to 0.3 meV/K near room temperature, so a barrier drift of 0.2 meV/K is a plausible size. From 350 to 200 K it raises the barrier by 30 meV, while the Gaussian spread lowers it by \(46.4-26.5=19.9\) meV. The apparent barrier then rises on cooling, and the fixed-\(A^*\) fit returns a negative \(\sigma^2\). For this strictly linear drift the three-parameter fit recovers \(\sigma\), with \(\phi_0=0.86\) eV.

A real drift need not be linear, and the fit takes any curvature for barrier spread. Suppose the mean barrier follows the whole silicon gap, \(E_g=1.17-4.73\times10^{-4}\,T^2/(T+636)\) eV with \(T\) in kelvin. The three-parameter fit then returns \(\sigma=49\) meV instead of 40 meV. If the barrier follows half the gap change, it returns 45 meV. The fitted curve misses \(\ln I\) by less than 0.004, so data with 1% noise would give no warning.

For a real diode whose \(A^*\) is not known independently, I would still free the constant. If the drift \(\Delta\phi(T)\) is known in size and shape, subtract \(\beta\,\Delta\phi(T)\) from \(y\) before fitting. If it is not, the fitted \(\sigma\) carries a possible bias of this size as well as the larger scatter.

Patch size is the other assumption to question. Beside a straight edge, let a patch have a barrier lower by \(D\) than its neighbour. At distance \(d\) inside the patch and depth \(z\ll W\), the energy is approximately

\[
\psi\left(1-\frac zW\right)^2-D\left[\frac12+\frac1\pi\arctan\frac dz\right],
\]

where \(\psi\) is the band bending. The second term is an angle function, which solves Laplace's equation and equals \(-D\) on the patch and zero on its neighbour. For small \(z\), \(\arctan(d/z)\approx\pi/2-z/d\), so the initial slope is \(-2\psi/W+D/(\pi d)\). It is positive, and electrons meet a higher barrier inside the semiconductor, when

\[
d<\frac{DW}{2\pi\psi}.
\]

At 200 K, \(D=\sigma^2/(kT)=93\) meV, \(W=260\) nm and \(\psi=0.524\) eV give 7 nm. Around a square patch 2 µm wide, the size assumed here, this strip covers \(4\times7.3/2000=1.5\%\) of the area. For patches 50 nm wide the same estimate would exceed half the area. The picture of independent patches would then fail, and the fitted \(\sigma\) would no longer be the spread of barriers at the metal surface. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
input mean 0.800 eV, sigma 40.0 meV, sigma^2 1600 meV^2
A* 112 A/(cm^2 K^2), area 1.0 mm^2, bias 0.15 V
patch width 2.0 um, patches 250000, meter noise 1.0 %
T(K)  kT(meV)  I(A)  apparent(eV)  formula(eV)  lowering(meV)
200  17.235  2.6604e-11  0.75424  0.75358  46.42
225  19.389  1.2769e-09  0.75928  0.75874  41.26
250  21.543  3.0115e-08  0.76341  0.76287  37.13
275  23.698  4.2337e-07  0.76662  0.76624  33.76
300  25.852  3.9077e-06  0.76968  0.76905  30.95
325  28.006  2.7222e-05  0.77140  0.77144  28.56
350  30.161  1.4062e-04  0.77408  0.77348  26.52
200 K: dominant barrier 0.7072 eV, its spread 40.00 meV
275 K: Richardson slope 0.7325 eV, apparent barrier 0.7662 eV
275 K: Richardson intercept / true A* = 0.2406
patch fluctuation of I: 200 K 2.95 %, 300 K 0.631 %
same, seen in 200 contacts: 200 K 2.63 %, 300 K 0.637 %
known A*, one data set: mean 0.79993 eV, sigma^2 1575.4 meV^2
  sigma 39.69 meV
  scatter: mean 0.70 meV, sigma^2 37.0 meV^2
  average of 200: mean 0.79998 eV, sigma^2 1599.6 meV^2
free A*, one data set: mean 0.79884 eV, sigma^2 1551.5 meV^2
  sigma 39.39 meV
  scatter: mean 6.48 meV, sigma^2 149.9 meV^2
  average of 200: mean 0.79976 eV, sigma^2 1594.7 meV^2
free A*, one data set: fitted A* / true A* 0.976
free A*: scatter of ln(A*) 0.140
rough inputs: doping 1e+16 cm^-3, resistance 2.0 ohm
  lifetime 1.0 us, tunnelling mass 0.26 m_e, barrier drift 0.20 meV/K
effect: dlnI at 200 K, 350 K | known A*: mean(eV), sigma^2(meV^2) | free A*: same
series resistance: -0.0000, -0.0095 | 0.8003, 1611 | 0.7969, 1537
image-force change: -0.0418, -0.0704 | 0.8037, 1704 | 0.7976, 1573
tunnelling at top: 0.1227, 0.0324 | 0.8005, 1692 | 0.8006, 1693
recombination: 0.0035, 0.0006 | 0.8000, 1603 | 0.8001, 1604
true A* is half: -0.6931, -0.6931 | 0.8312, 2278 | 0.8000, 1600
mean falls with T: -1.1605, 0.3316 | 0.7555, -671 | 0.8600, 1600
T reads 0.5 K low: 0.0856, 0.0310 | 0.7998, 1643 | 0.7995, 1637
image lowering at bias: 200 K 22.26 meV, 350 K 20.85 meV
200 K: band bending 0.524 eV, depletion width 0.260 um
200 K: pinched strip 7.34 nm, area share 1.47 %
200 K: dominant barrier above flat band by 10.8 sigma
Fermi level below band edge: 200 K 7.33 kT
```
